# Tunnelling between two atomic chains: exact transmission and the lowest-order result: verification in Python

```python
# Result under test: two semi-infinite chains (hopping -t0, site energy 0) joined
# by hopping -t transmit T = 4x/(1+x)^2 at the band centre, x = (t/t0)^2.
# Lowest order in t gives T1 = 4x; (T1-T)/T = 0.10 at x = sqrt(1.1)-1.
# E: energy, k: phase per atom, rho: density of states on an end atom.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq


def transmission(E, t, t0=1.0, u_left=0.0, u_right=0.0, end_shift=0.0,
                 t_second=0.0):
    """Solve the scattering equations on six atoms with plane-wave tails."""
    H = np.diag([u_left] * 3 + [u_right] * 3).astype(complex)
    for i in range(5):
        H[i, i + 1] = H[i + 1, i] = -(t if i == 2 else t0)
    H[2, 2] += end_shift
    H[3, 3] += end_shift
    for i, j in ((1, 3), (2, 4)):      # end atom to second atom across the gap
        H[i, j] = H[j, i] = -t_second
    k_left = np.arccos((u_left - E) / (2 * t0))
    k_right = np.arccos((u_right - E) / (2 * t0))
    A = E * np.eye(6) - H
    A[0, 0] += t0 * np.exp(1j * k_left)
    A[5, 5] += t0 * np.exp(1j * k_right)
    source = np.zeros(6, complex)
    source[0] = 2j * t0 * np.sin(k_left)
    psi = np.linalg.solve(A, source)
    T = abs(psi[5])**2 * np.sin(k_right) / np.sin(k_left)
    R = abs(psi[0] - 1)**2
    assert abs(R + T - 1) < 1e-10      # flux is conserved
    return T


def lowest_order(E, t, t_second=0.0, **kw):
    """Term of order t^2 of T, from a very weak junction."""
    s = 1e-4
    return transmission(E, s * t, t_second=s * t_second, **kw) / s**2


# Transmission formula at the centre and at other energies
for t in (0.05, 0.3, 0.8, 1.0, 1.7):
    x = t**2
    assert abs(transmission(0.0, t) - 4 * x / (1 + x)**2) < 1e-10
    for E in (-1.6, -0.7, 0.4, 1.3):
        k = np.arccos(-E / 2)
        formula = 4*x*np.sin(k)**2 / (1 - 2*x*np.cos(2*k) + x**2)
        assert abs(transmission(E, t) - formula) < 1e-10

# End-atom density of states from the levels of a long finite chain
n_long = 2001
levels, states = eigh_tridiagonal(np.zeros(n_long), -np.ones(n_long - 1))
mid = n_long // 2
rho = states[0, mid]**2 * 2 / (levels[mid + 1] - levels[mid - 1])
assert abs(rho * np.pi - 1) < 1e-4


def golden(t):
    return 4 * np.pi**2 * t**2 * rho**2


assert abs(lowest_order(0.0, 0.3) / golden(0.3) - 1) < 1e-4


# Leak rate of a standing wave, by time evolution (hbar = t0 = 1)
def leak_per_attempt(t, n=501, times=(100.0, 400.0)):
    H = np.zeros((2 * n, 2 * n))
    i = np.arange(2 * n - 1)
    H[i, i + 1] = H[i + 1, i] = -1.0
    H[n - 1, n] = H[n, n - 1] = -t
    energy, modes = eigh(H)
    start = np.zeros(2 * n)
    start[:n] = np.sqrt(2/(n + 1)) * np.sin(np.pi/2 * np.arange(1, n + 1))
    weights = modes.T @ start
    crossed = []
    for time in times:
        psi = modes @ (np.exp(-1j * energy * time) * weights)
        crossed.append(np.sum(abs(psi[n:])**2))
    return (crossed[1] - crossed[0]) / (times[1] - times[0]) * (n + 1)


leaks = {t: leak_per_attempt(t) for t in (0.02, 0.5, 1.0)}
for t, leak in leaks.items():
    assert abs(leak / (4 * t**2 / (1 + t**2)**2) - 1) < 3e-3
assert abs(leaks[0.02] / golden(0.02) - 1) < 4e-3   # weak junction: golden rule

# Coupling at which the lowest order errs by ten percent
ratio = brentq(lambda t: golden(t) / transmission(0.0, t) - 1.1, 0.01, 0.9)
ratio_alt = brentq(lambda t: transmission(0.0, t) / golden(t) - 0.9, 0.01, 0.9)
assert abs(ratio - np.sqrt(np.sqrt(1.1) - 1)) < 1e-5
assert abs(ratio_alt - np.sqrt(1 / np.sqrt(0.9) - 1)) < 1e-5
unit_ratio = brentq(lambda t: golden(t) - 1, 0.1, 0.9)
assert abs(unit_ratio - 0.5) < 1e-4

# The error is largest at the band centre
grid = np.linspace(-1.9, 1.9, 77)
errors = [lowest_order(E, ratio) / transmission(E, ratio) - 1 for E in grid]
assert abs(grid[int(np.argmax(errors))]) < 1e-9

# Worked example: gold tip and gold atom, rough typical values
t0 = 1.2              # eV
work_function = 5.0   # eV
spacing = 0.29        # nm
temperature = 300.0   # K
bias = 0.1            # V
trial_shift = 0.5     # eV
t_ex = ratio * t0
T_ex = transmission(0.0, t_ex, t0)
G0 = 2 * const.e**2 / const.h


def decay(barrier):
    """Decay constant in 1/nm for a barrier in eV."""
    return np.sqrt(2 * const.m_e * barrier * const.e) / const.hbar * 1e-9


kappa = decay(work_function)


# Decay law of the hopping: half the level splitting of two delta wells
def half_splitting(d):
    even = brentq(lambda q: q - kappa * (1 + np.exp(-q * d)),
                  kappa, 1.5 * kappa, xtol=1e-13)
    odd = brentq(lambda q: q - kappa * (1 - np.exp(-q * d)),
                 0.5 * kappa, kappa, xtol=1e-13)
    return (even**2 - odd**2) / 2


slope = -np.log(half_splitting(1.1) / half_splitting(1.0)) / 0.1
assert abs(slope / kappa - 1) < 1e-3
widening = np.log(t0 / t_ex) / kappa

# Image lowering midway between two metal planes: alternating image charges
n_img = np.arange(1, 200001)
partial = np.cumsum((-1.0)**n_img / n_img)
image_sum = -(partial[-1] + partial[-2]) / 2
assert abs(image_sum - np.log(2)) < 1e-8
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
lowering = coulomb * image_sum / (spacing + widening)
widening_image = np.log(t0 / t_ex) / decay(work_function - lowering)
collapse = coulomb * image_sum / work_function


# Neglected effects: change of T and new error of the lowest order
def compare(energies, weights, **kw):
    full = sum(w * transmission(E, t_ex, t0=t0, **kw)
               for E, w in zip(energies, weights))
    low = sum(w * lowest_order(E, t_ex, t0=t0, **kw)
              for E, w in zip(energies, weights))
    return 100 * (full / T_ex - 1), 100 * (low / full - 1)


kT = const.k * temperature / const.e
E_th = np.linspace(-20 * kT, 20 * kT, 401)
w_th = 1 / np.cosh(E_th / (2 * kT))**2
w_th /= w_th.sum()
nodes, w_gl = np.polynomial.legendre.leggauss(12)
t_second = t_ex * np.exp(-kappa * spacing)
effects = {
    "temperature 300 K": compare(E_th, w_th),
    "bias 0.1 V": compare(nodes * bias / 2, w_gl / 2,
                          u_left=bias / 2, u_right=-bias / 2),
    "Fermi level 0.5 eV off centre": compare([trial_shift], [1.0]),
    "end atoms shifted 0.5 eV": compare([0.0], [1.0], end_shift=trial_shift),
    "second-atom hopping": compare([0.0], [1.0], t_second=t_second),
}
# Shifted end atoms: closed form with the end-atom Green function g
g = 1 / (-trial_shift + 1j * t0)
T_g = 4 * t_ex**2 * g.imag**2 / abs(1 - t_ex**2 * g**2)**2
assert abs(T_g - transmission(0.0, t_ex, t0, end_shift=trial_shift)) < 1e-10

print(f"end-atom density of states times pi*t0: {rho*np.pi:.6f}")
for t, leak in leaks.items():
    print(f"leak per attempt, t/t0={t:.2f}: {leak:.6f}"
          f"  T={transmission(0.0, t):.6f}  4x={golden(t):.6f}")
print(f"ten percent threshold t/t0: {ratio:.4f}")
print(f"ten percent threshold x: {ratio**2:.5f}")
print(f"T at threshold: {T_ex:.4f}")
print(f"lowest-order T1 at threshold: {golden(ratio):.4f}")
print(f"threshold t/t0 if error is relative to T1: {ratio_alt:.4f}")
print(f"T1 reaches one at t/t0: {unit_ratio:.4f}")
for t in (0.01, 0.1, 0.2, 0.3, 0.5, 1.0):
    T = transmission(0.0, t)
    print(f"t/t0={t:.2f}: T={T:.6f}  T1={golden(t):.6f}"
          f"  error={100*(golden(t)/T-1):.3f} percent")
print(f"chain hopping t0: {t0:.2f} eV")
print(f"work function: {work_function:.2f} eV")
print(f"contact spacing: {spacing:.2f} nm")
print(f"temperature: {temperature:.0f} K")
print(f"bias: {bias:.2f} V")
print(f"threshold hopping t: {t_ex:.4f} eV")
print(f"conductance quantum 2e^2/h: {G0*1e6:.3f} microsiemens")
print(f"conductance at threshold: {G0*T_ex*1e6:.2f} microsiemens")
print(f"lowest-order conductance: {G0*golden(ratio)*1e6:.2f} microsiemens")
print(f"current at the bias (linear): {G0*T_ex*bias*1e6:.3f} microampere")
print(f"decay constant kappa: {kappa:.2f} 1/nm")
print(f"gap widening from contact: {widening:.3f} nm")
print(f"image lowering of barrier: {lowering:.2f} eV")
print(f"gap widening with lowered barrier held fixed: {widening_image:.3f} nm")
print(f"plane separation where barrier vanishes: {collapse:.3f} nm")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"second-atom hopping across gap: {t_second:.5f} eV")
for name, (change, error) in effects.items():
    print(f"{name}: T changes {change:.3f} percent,"
          f" lowest-order error {error:.2f} percent")
print("all good")
```

Printed output:

```
end-atom density of states times pi*t0: 1.000000
leak per attempt, t/t0=0.02: 0.001599  T=0.001599  4x=0.001600
leak per attempt, t/t0=0.50: 0.639999  T=0.640000  4x=1.000001
leak per attempt, t/t0=1.00: 1.000092  T=1.000000  4x=4.000003
ten percent threshold t/t0: 0.2209
ten percent threshold x: 0.04881
T at threshold: 0.1775
lowest-order T1 at threshold: 0.1952
threshold t/t0 if error is relative to T1: 0.2326
T1 reaches one at t/t0: 0.5000
t/t0=0.01: T=0.000400  T1=0.000400  error=0.020 percent
t/t0=0.10: T=0.039212  T1=0.040000  error=2.010 percent
t/t0=0.20: T=0.147929  T1=0.160000  error=8.160 percent
t/t0=0.30: T=0.303005  T1=0.360000  error=18.810 percent
t/t0=0.50: T=0.640000  T1=1.000001  error=56.250 percent
t/t0=1.00: T=1.000000  T1=4.000003  error=300.000 percent
chain hopping t0: 1.20 eV
work function: 5.00 eV
contact spacing: 0.29 nm
temperature: 300 K
bias: 0.10 V
threshold hopping t: 0.2651 eV
conductance quantum 2e^2/h: 77.481 microsiemens
conductance at threshold: 13.75 microsiemens
lowest-order conductance: 15.13 microsiemens
current at the bias (linear): 1.375 microampere
decay constant kappa: 11.46 1/nm
gap widening from contact: 0.132 nm
image lowering of barrier: 2.37 eV
gap widening with lowered barrier held fixed: 0.182 nm
plane separation where barrier vanishes: 0.200 nm
thermal energy kT: 0.02585 eV
second-atom hopping across gap: 0.00956 eV
temperature 300 K: T changes -0.031 percent, lowest-order error 9.99 percent
bias 0.1 V: T changes -0.055 percent, lowest-order error 10.00 percent
Fermi level 0.5 eV off centre: T changes -3.598 percent, lowest-order error 9.15 percent
end atoms shifted 0.5 eV: T changes -24.679 percent, lowest-order error 6.03 percent
second-atom hopping: T changes 0.032 percent, lowest-order error 9.96 percent
all good
```
